# Lorentzian Quasielastic Line of a Particle Hopping on a Bravais Lattice: a program that tests the result

```python
"""
Result under test: a particle hopping at constant rates k_l by vectors l on a
Bravais lattice, with equal rates for opposite hops, has the incoherent
scattering function
    S(q, w) = (1/pi) G / (w^2 + G^2),   G(q) = sum_l k_l (1 - cos(q.l)),
where G is periodic in the reciprocal lattice and tends to q.D.q at small q,
with D_ij = (1/2) sum_l k_l l_i l_j.
Symbols: q wavevector (1/angstrom), w angular frequency (1/ps), G half-width
at half maximum (1/ps; times hbar in meV), D diffusion tensor (angstrom^2/ps),
a cubic lattice constant, k hop rate to one neighbour.
Example: nearest-neighbour hops on an fcc lattice of interstitial sites, with
round parameters in the rough regime of dilute hydrogen in palladium.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import brentq

HBAR_MEV_PS = const.hbar / const.e * 1e15
KB_EV = const.k / const.e


def half_width(q, hops, rates):
    """Derived half-width for hop vectors (rows of hops) and their rates."""
    return float(np.sum(rates * (1 - np.cos(hops @ np.asarray(q)))))


def master_equation(n, integer_hops, rates):
    """Rate matrix of an n*n*n periodic lattice, built hop by hop."""
    index = np.arange(n**3).reshape(n, n, n)
    matrix = np.zeros((n**3, n**3))
    for hop, rate in zip(integer_hops, rates):
        target = np.roll(index, tuple(-hop), axis=(0, 1, 2))
        matrix[target.ravel(), index.ravel()] += rate
        matrix[index.ravel(), index.ravel()] -= rate
    return matrix


# ---------------------------------------------------------------- parameters
a = 3.9                  # angstrom
prefactor = 2.0          # 1/ps, per neighbour
barrier = 0.23           # eV
temperature = 600.0      # K
kT = KB_EV * temperature
k = prefactor * np.exp(-barrier / kT)

fcc_cell = 0.5 * a * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
half_set = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1],
                     [1, -1, 0], [0, 1, -1], [1, 0, -1]])
fcc_int = np.vstack([half_set, -half_set])
fcc_hops = fcc_int @ fcc_cell
fcc_rates = np.full(12, k)
hop_length = np.linalg.norm(fcc_hops[0])
assert np.allclose(np.linalg.norm(fcc_hops, axis=1), a / np.sqrt(2))
residence = 1 / (12 * k)
D = k * a**2

# a low-symmetry lattice with unequal rates, in arbitrary units
tri_cell = np.array([[1.0, 0.1, 0.0], [0.3, 1.2, 0.2], [-0.2, 0.4, 0.9]])
tri_half = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, -1]])
tri_int = np.vstack([tri_half, -tri_half])
tri_hops = tri_int @ tri_cell
tri_rates = np.tile([0.7, 0.3, 0.5, 0.2], 2)

# ------------------- master equation: exponential decay and Lorentzian line
n = 6
site_int = np.array(list(np.ndindex(n, n, n)))
worst_decay = 0.0
worst_line = 0.0
for cell, ints, hops, rates in (
        (fcc_cell, fcc_int, fcc_hops, fcc_rates),
        (tri_cell, tri_int, tri_hops, tri_rates)):
    values, vectors = np.linalg.eigh(master_equation(n, ints, rates))
    reciprocal = 2 * np.pi * np.linalg.inv(cell).T
    for m in ([1, 0, 0], [1, 2, 0], [3, 1, 2]):
        q = np.array(m) / n @ reciprocal
        width = half_width(q, hops, rates)
        phase = np.exp(-1j * (site_int @ cell) @ q)
        amplitude = (phase @ vectors) * vectors[0]
        times = np.linspace(0, 30 / width, 4001)
        decay = np.exp(np.outer(times, values)) @ amplitude
        worst_decay = max(worst_decay,
                          np.max(np.abs(decay - np.exp(-width * times))))
        for w in (0.0, 0.5 * width, width, 3 * width):
            line = simpson(np.cos(w * times) * decay.real, x=times) / np.pi
            lorentz = width / np.pi / (w**2 + width**2)
            worst_line = max(worst_line, abs(line / lorentz - 1))
assert worst_decay < 1e-9
assert worst_line < 1e-6

# ------------------------- diffusion tensor from the spread of probability
short_time = 0.01
prob = expm(master_equation(n, tri_int, tri_rates) * short_time)[:, 0]
centred = ((site_int + n // 2) % n - n // 2) @ tri_cell
spread = np.einsum("s,si,sj->ij", prob, centred, centred) / (2 * short_time)
tri_D = 0.5 * np.einsum("h,hi,hj->ij", tri_rates, tri_hops, tri_hops)
assert np.allclose(spread, tri_D, atol=1e-3)
q_small = 1e-3 * np.array([0.4, -0.7, 0.5])
tri_ratio = half_width(q_small, tri_hops, tri_rates) / (q_small @ spread @ q_small)
assert abs(tri_ratio - 1) < 2e-3

# -------------------------- random walkers with explicit waiting times
rng = np.random.default_rng(7)
walkers = 200000
observe = 3 * residence
clock = rng.exponential(residence, walkers)
position = np.zeros((walkers, 3))
while np.any(clock < observe):
    active = np.flatnonzero(clock < observe)
    position[active] += fcc_hops[rng.integers(0, 12, active.size)]
    clock[active] += rng.exponential(residence, active.size)
D_walk = np.mean(np.sum(position**2, axis=1)) / (6 * observe)
assert abs(D_walk / D - 1) < 0.015            # sampling error about 0.2 %
q_test = np.array([0.5, 0.3, -0.4])
I_walk = np.mean(np.cos(position @ q_test))
I_formula = np.exp(-half_width(q_test, fcc_hops, fcc_rates) * observe)
assert abs(I_walk - I_formula) < 0.01         # sampling error about 0.002

# --------------------------------- periodicity, zeros, bound, small-q law
fcc_recip = 2 * np.pi * np.linalg.inv(fcc_cell).T
for shift in ([1, 0, 0], [0, 2, -1], [1, 1, 1]):
    moved = q_test + np.array(shift) @ fcc_recip
    assert abs(half_width(moved, fcc_hops, fcc_rates)
               - half_width(q_test, fcc_hops, fcc_rates)) < 1e-12
x_hat = np.array([1.0, 0.0, 0.0])


def width_100(q):
    return half_width(q * x_hat, fcc_hops, fcc_rates)


q_top = 2 * np.pi / a
q_period = 4 * np.pi / a
assert abs(width_100(0.5 + q_period) - width_100(0.5)) < 1e-12
assert abs(width_100(0.5 + q_top) - width_100(0.5)) > k
grid = np.array(list(np.ndindex(12, 12, 12)))[1:] / 12 @ fcc_recip
grid_widths = np.array([half_width(q, fcc_hops, fcc_rates) for q in grid])
assert grid_widths.min() > 0.1 * k
assert abs(grid_widths.max() / (16 * k) - 1) < 1e-10
assert abs(width_100(q_top) / (16 * k) - 1) < 1e-12
for q in rng.normal(size=(500, 3)) * 2:
    width = half_width(q, fcc_hops, fcc_rates)
    c = np.cos(q * a / 2)
    product = 4 * k * (3 - c[0]*c[1] - c[1]*c[2] - c[2]*c[0])
    assert abs(width - product) < 1e-12
    assert width <= D * (q @ q) * (1 + 1e-10)
for q in (0.3, 1.1, 2.7):
    assert abs(width_100(q) - 8 * k * (1 - np.cos(q * a / 2))) < 1e-12
q = 0.05
shortfall = 1 - width_100(q) / (D * q**2)
assert abs(shortfall / (q**2 * a**2 / 48) - 1) < 1e-3
q_five = brentq(lambda p: width_100(p) / (D * p**2) - 0.95, 0.05, 1.5)
q_five_series = np.sqrt(48 * 0.05) / a
assert abs(q_five / q_five_series - 1) < 0.03

# -------------------- waiting times with memory: two equal stages per hop
q_clock = 0.8
mean_phase = np.mean(np.cos(fcc_hops @ (q_clock * x_hat)))
stage = 2 / residence
clock_matrix = stage * np.array([[-1, mean_phase], [1, -1]])


def clock_decay(t):
    return float(np.sum(expm(clock_matrix * t) @ np.array([0.5, 0.5])))


dt = 1e-4 * residence
early = -np.log(clock_decay(dt)) / dt
late_t = 8 * residence
late = np.log(clock_decay(late_t) / clock_decay(late_t + residence)) / residence
assert abs(early / width_100(q_clock) - 1) < 1e-3
assert late / early > 1.1
assert abs(late / early - 2 / (1 + np.sqrt(mean_phase))) < 2e-3

# -------------------- lingering in tetrahedral sites between octahedral ones
tetra = a / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def lingering(q, ratio):
    """Decay rates and weights; ratio = exit rate / entry rate of a site."""
    enter = 2 * k
    leave = ratio * enter
    f = np.sum(np.exp(1j * tetra @ q))
    g = np.sqrt(enter * leave)
    matrix = np.array([[8 * enter, -g * f, -g * np.conj(f)],
                       [-g * np.conj(f), 4 * leave, 0],
                       [-g * f, 0, 4 * leave]])
    start = np.sqrt(np.array([ratio, 1, 1]) / (ratio + 2))
    decay_rates, modes = np.linalg.eigh(matrix)
    return decay_rates, np.abs(modes.conj().T @ start)**2


fast_rates, fast_weights = lingering(q_test, 1e6)
assert abs(fast_rates[0] / half_width(q_test, fcc_hops, fcc_rates) - 1) < 1e-4
assert abs(fast_weights[0] - 1) < 1e-4


def total_half_width(decay_rates, weights):
    def profile(w):
        return np.sum(weights * decay_rates / (w**2 + decay_rates**2))
    return brentq(lambda w: profile(w) - 0.5 * profile(0.0),
                  0.0, 10 * decay_rates.max())


linger_rows = []
for offset in (0.10, 0.15):
    ratio = np.exp(offset / kT)
    occupied = 2 / (ratio + 2)
    slow = lingering(0.01 * x_hat, ratio)[0][0] / (D * 0.01**2)
    assert abs(slow / (1 - occupied) - 1) < 1e-3
    top_rates, top_weights = lingering(q_top * x_hat, ratio)
    total = total_half_width(top_rates, top_weights)
    assert total > width_100(q_top)
    linger_rows.append((offset, occupied, slow, total / width_100(q_top)))

# -------------------------------------------------- other neglected effects
mass = const.m_p
speed = np.sqrt(const.k * temperature / mass) * 1e-2     # angstrom/ps
flight = hop_length / speed
quantum = 0.07           # eV, assumed for the well and for the barrier top
kappa = quad(lambda e: np.exp(-e / kT) / kT
             / (1 + np.exp(-2 * np.pi * e / quantum)),
             -1.0, 1.5, points=[0.0], limit=200)[0]
angle = quantum / (2 * kT)
assert abs(kappa / (angle / np.sin(angle)) - 1) < 1e-6
levels = np.arange(400)
boltzmann = np.exp(-levels * quantum / kT)
unit = const.hbar**2 / (2 * mass) / const.e * 1e20 / quantum
u2 = unit * np.sum((2 * levels + 1) * boltzmann) / np.sum(boltzmann)
assert abs(u2 / (unit / np.tanh(angle)) - 1) < 1e-10
intensity = np.exp(-q_top**2 * u2)
top_meV = HBAR_MEV_PS * width_100(q_top)
asymmetry = np.exp(top_meV * 1e-3 / (2 * kT)) - 1
barrier_shift = 0.02     # eV
barrier_factor = np.exp(barrier_shift / kT)

# -------------------------------------------------------------------- output
print("INPUT")
print(f"lattice constant a = {a:.1f} angstrom")
print(f"rate prefactor per neighbour = {prefactor:.1f} 1/ps")
print(f"barrier = {barrier:.2f} eV, temperature = {temperature:.0f} K")
print("RATES AND DIFFUSION")
print(f"thermal energy kT = {kT:.4f} eV")
print(f"hop length = {hop_length:.3f} angstrom")
print(f"rate to one neighbour k = {k:.5f} 1/ps")
print(f"mean residence time = {residence:.3f} ps")
print(f"D = k a^2 = {D:.4f} angstrom^2/ps = {D * 1e-4:.3e} cm^2/s")
print(f"D from {walkers} random walkers = {D_walk:.4f} angstrom^2/ps")
print(f"I(q,t) at t = {observe:.2f} ps, q = (0.5,0.3,-0.4) 1/angstrom:")
print(f"  walkers {I_walk:.4f}, formula {I_formula:.4f}")
print("HALF-WIDTH ALONG [100]: q (1/angstrom), width, D q^2 (meV), ratio")
for q in (0.1, 0.2, 0.4, 0.8, q_top, 2.4, 3.0):
    g_meV = HBAR_MEV_PS * width_100(q)
    d_meV = HBAR_MEV_PS * D * q**2
    print(f"  {q:.3f}  {g_meV:.5f}  {d_meV:.5f}  {g_meV / d_meV:.4f}")
print(f"maximum at q = {q_top:.4f} 1/angstrom: {top_meV:.4f} meV")
print(f"  the same maximum = {width_100(q_top):.4f} 1/ps")
print(f"period along [100] = {q_period:.4f} 1/angstrom")
print(f"ratio 0.95 reached at q = {q_five:.4f} 1/angstrom")
print(f"  leading-term estimate = {q_five_series:.4f} 1/angstrom")
print(f"WIDTH BY DIRECTION at |q| = {q_top:.4f} 1/angstrom")
for direction in ([1, 0, 0], [1, 1, 0], [1, 1, 1]):
    unit_vector = np.array(direction) / np.linalg.norm(direction)
    g_meV = HBAR_MEV_PS * half_width(q_top * unit_vector, fcc_hops, fcc_rates)
    print(f"  {direction}: {g_meV:.4f} meV")
print("CHECKS OF THE MASTER EQUATION (fcc and triclinic)")
print(f"largest error of exponential decay = {worst_decay:.1e}")
print(f"largest relative error of Lorentzian = {worst_line:.1e}")
print("NEGLECTED EFFECTS")
print(f"two-stage clock, q = {q_clock:.1f} 1/angstrom along [100]:")
print(f"  late/early decay rate = {late / early:.3f}")
print(f"thermal speed = {speed:.2f} angstrom/ps, flight = {flight:.3f} ps")
print(f"flight time / residence time = {100 * flight / residence:.1f} %")
print(f"assumed vibration and barrier quantum = {quantum:.2f} eV")
print(f"tunnelling factor on the rate = {kappa:.3f}")
print(f"barrier change {barrier_shift:.2f} eV: rate factor {barrier_factor:.2f}")
print(f"mean square vibration per axis = {u2:.4f} angstrom^2")
print(f"intensity left at the maximum = {intensity:.3f}")
print(f"quantum asymmetry at one half-width = {100 * asymmetry:.2f} %")
print("tetrahedral lingering, entry rate kept at 2k per site:")
print("  offset (eV), occupancy, D/(k a^2), total width/16k at maximum")
for offset, occupied, slow, broad in linger_rows:
    print(f"  {offset:.2f}  {occupied:.3f}  {slow:.3f}  {broad:.3f}")
print("finished without a failed check")
```

Output:

```
INPUT
lattice constant a = 3.9 angstrom
rate prefactor per neighbour = 2.0 1/ps
barrier = 0.23 eV, temperature = 600 K
RATES AND DIFFUSION
thermal energy kT = 0.0517 eV
hop length = 2.758 angstrom
rate to one neighbour k = 0.02339 1/ps
mean residence time = 3.562 ps
D = k a^2 = 0.3558 angstrom^2/ps = 3.558e-05 cm^2/s
D from 200000 random walkers = 0.3549 angstrom^2/ps
I(q,t) at t = 10.69 ps, q = (0.5,0.3,-0.4) 1/angstrom:
  walkers 0.2132, formula 0.2143
HALF-WIDTH ALONG [100]: q (1/angstrom), width, D q^2 (meV), ratio
  0.100  0.00233  0.00234  0.9968
  0.200  0.00925  0.00937  0.9874
  0.400  0.03561  0.03747  0.9503
  0.800  0.12186  0.14990  0.8130
  1.611  0.24638  0.60791  0.4053
  2.400  0.12718  1.34906  0.0943
  3.000  0.01138  2.10791  0.0054
maximum at q = 1.6111 1/angstrom: 0.2464 meV
  the same maximum = 0.3743 1/ps
period along [100] = 3.2221 1/angstrom
ratio 0.95 reached at q = 0.4013 1/angstrom
  leading-term estimate = 0.3972 1/angstrom
WIDTH BY DIRECTION at |q| = 1.6111 1/angstrom
  [1, 0, 0]: 0.2464 meV
  [1, 1, 0]: 0.2368 meV
  [1, 1, 1]: 0.1741 meV
CHECKS OF THE MASTER EQUATION (fcc and triclinic)
largest error of exponential decay = 2.7e-15
largest relative error of Lorentzian = 4.6e-09
NEGLECTED EFFECTS
two-stage clock, q = 0.8 1/angstrom along [100]:
  late/early decay rate = 1.263
thermal speed = 22.25 angstrom/ps, flight = 0.124 ps
flight time / residence time = 3.5 %
assumed vibration and barrier quantum = 0.07 eV
tunnelling factor on the rate = 1.081
barrier change 0.02 eV: rate factor 1.47
mean square vibration per axis = 0.0503 angstrom^2
intensity left at the maximum = 0.878
quantum asymmetry at one half-width = 0.24 %
tetrahedral lingering, entry rate kept at 2k per site:
  offset (eV), occupancy, D/(k a^2), total width/16k at maximum
  0.10  0.224  0.776  1.071
  0.15  0.099  0.901  1.012
finished without a failed check
```
